The As2 pressure window of GaAs between liquid gallium and solid arsenic

**Question**

I am stuck on a growth-thermodynamics exercise. It says: take the formation of GaAs from its condensed elements as −0.7 eV per formula unit at 900 K, and show that the arsenic-dimer pressures between the two pure-element limits span a factor near 7×10⁷.

I understand that the arsenic chemical potential can vary by 0.7 eV, so I wrote the pressure ratio as exp(0.7 eV/kT). That gives only the square root of the requested factor. Where does the missing power of two come from? I am also unsure whether the −0.7 eV is an enthalpy or a free energy, why no vapour pressure of arsenic is given, and what happens to the crystal outside the window. Would the answer be the same if the vapour were As4?

**Answer**

The missing power comes from the molecule: one As2 carries two arsenic atoms, so its chemical potential changes by twice the change per atom. To see that nothing else is missing, start with what the −0.7 eV must mean.

**The energy that enters**

At fixed temperature and pressure, equilibrium is decided by the Gibbs free energy. Define, per formula unit,

g = G(GaAs, solid) − G(Ga, liquid) − G(As, solid).

At 900 K gallium is liquid, and arsenic held under its own vapour is solid, so these are the condensed elements. The exercise works if g = −0.7 eV is this free energy at 900 K. An enthalpy, or an energy calculated at zero temperature, is a different quantity; for an enthalpy, the size of the difference is estimated below.

I make four further assumptions. GaAs has a fixed one-to-one composition. The condensed elements are pure. The vapour is an ideal gas. The small effect of gas pressure on the free energies of the condensed phases is neglected. "Pressure" means the partial pressure of As2, not that of all arsenic species together.

**The range of the arsenic chemical potential**

Let μ_Ga and μ_As be the chemical potentials per atom. Transfer one gallium and one arsenic atom from their surroundings into the crystal. The free energy changes by

δG = G(GaAs, solid) − μ_Ga − μ_As.

If the crystal is in equilibrium with its surroundings, it neither gains nor loses by this transfer, so δG = 0 and

μ_Ga + μ_As = G(GaAs, solid).

Now measure each chemical potential from its condensed element:

Δμ_Ga = μ_Ga − G(Ga, liquid)

Δμ_As = μ_As − G(As, solid).

Subtracting both elemental free energies from the equilibrium condition gives

Δμ_Ga + Δμ_As = g.     (1)

This is one equation for two unknowns. The crystal fixes the sum, while the surroundings decide how it is divided.

The division has limits. If Δμ_Ga were positive, gallium atoms would lower their free energy by collecting into liquid gallium. If Δμ_As were positive, arsenic would condense as a solid. Equilibrium without either process therefore requires

Δμ_Ga ≤ 0 and Δμ_As ≤ 0.

Equation (1) turns the first condition into a lower bound on arsenic, because Δμ_As = g − Δμ_Ga and −Δμ_Ga is not negative:

g ≤ Δμ_As ≤ 0.     (2)

At the left end Δμ_Ga = 0, and GaAs coexists with liquid gallium. At the right end GaAs coexists with solid arsenic. The width of the range is −g = 0.7 eV, as you found.

**From chemical potential to pressure**

For a gas at constant temperature, the chemical potential of a molecule rises with pressure at a rate equal to the volume per molecule. For an ideal gas that volume is kT/p, so

dμ(As2) = (kT/p) dp.

Integrating from a reference pressure p₀ to p gives

μ(As2, p) = μ(As2, p₀) + kT ln(p/p₀).

One dimer can be exchanged for two arsenic atoms in the crystal or in solid arsenic. At equilibrium this exchange costs nothing:

μ(As2) = 2μ_As.

A convenient reference is p_sat, the As2 partial pressure in equilibrium with solid arsenic. There μ_As = G(As, solid), so μ(As2, p_sat) = 2G(As, solid). With p₀ = p_sat,

2μ_As = 2G(As, solid) + kT ln(p/p_sat).

Subtract 2G(As, solid) and divide by two:

Δμ_As = (kT/2) ln(p/p_sat).     (3)

The factor 1/2 is the one missing from your estimate. A given change in chemical potential per atom requires twice as large a change in the logarithm of the dimer pressure.

**The two edges and their ratio**

At the arsenic-rich edge Δμ_As = 0, and equation (3) gives

p_max = p_sat.

At the gallium-rich edge Δμ_As = g, so

g = (kT/2) ln(p_min/p_sat)

ln(p_min/p_sat) = 2g/kT

p_min = p_sat exp(2g/kT).

Since g is negative, p_min is smaller than p_sat, as it must be. Dividing the edges gives

p_max/p_min = exp(−2g/kT).     (4)

The vapour pressure p_sat has cancelled, which is why the exercise does not supply it. It is needed to place the window on a pressure scale, but not to find the window's width on a logarithmic scale.

At 900 K, kT = 0.077556 eV. Hence

−2g/kT = 2 × 0.70/0.077556 = 18.05

p_max/p_min = exp(18.05) = 6.9×10⁷.

This is the requested factor, or 7.84 decades of dimer pressure.

The cancellation depends on the phrase "from condensed elements". If the quoted energy referred to liquid gallium and As2 gas at a standard pressure, it would fix p_min directly. The upper edge would still require p_sat, and the ratio could not be found from that energy alone.

**The same result from a closed box**

Equation (4) can also be reached without using the inequalities (2). Put fixed amounts of gallium and arsenic into a closed volume V and find the state of lowest Helmholtz energy. The condensed phases are taken to occupy negligible volume, and the vapour is taken to contain only As2. Count energies from liquid gallium and solid arsenic, and let N be the number of As2 molecules in the gas. The gas contributes

F_gas = N [kT ln(p/p_sat) − kT], with p = NkT/V.

The first term in the bracket is the chemical potential. The second appears because F = G − pV and pV = NkT. When N changes at fixed V, p is proportional to N, so

dF_gas/dN = kT ln(p/p_sat) − kT + N(kT/N) = kT ln(p/p_sat).

Suppose first that the box contains excess gallium. All arsenic outside the gas is then bound in GaAs. Making one dimer destroys two formula units, which raises the condensed-phase energy by −2g. At the minimum,

−2g + kT ln(p/p_sat) = 0,

and p = p_sat exp(2g/kT), the lower edge. Suppose instead that there is excess arsenic. A dimer now takes two atoms from solid arsenic, at no cost relative to the chosen zero. The minimum lies at p = p_sat, the upper edge.

A direct numerical minimisation of this energy, with excess gallium in one box and excess arsenic in another, gives a pressure ratio of 6.91×10⁷. Changing p_sat from 3 to 0.3 Torr leaves the ratio unchanged.

**A pressure scale, and what happens outside the window**

To obtain actual pressures, take p_sat = 3 Torr as a rough round value for As2 over solid arsenic at 900 K. Then

p_min = 3 Torr/(6.9×10⁷) = 4.3×10⁻⁸ Torr,

or 5.8×10⁻⁶ Pa. Both edges inherit the uncertainty of p_sat in the same proportion, while their ratio does not.

Three boxes show the meaning of the edges. Their vapour again contains only As2. Including As4, treated below, would not move the dimer pressures at the edges, but it would let a given volume hold more arsenic. With the rough As4 pressure used below, box 2 would stay inside the window, at a dimer pressure of about 0.014 Torr. Box 3 would lose its solid arsenic and fall to about 0.5 Torr, so a smaller volume would be needed to reach the upper edge. Amounts are in a common unit, such as moles, and the volume is stated through V/kT, the amount of gas held per Torr.

1. Below the window. Take 1 unit of gallium, 1 of arsenic and V/kT = 10⁸ per Torr. If all the arsenic evaporates, it forms 0.5 unit of dimers at 0.5/10⁸ = 5×10⁻⁹ Torr. This is below p_min, so the gas can accept all the arsenic before reaching the pressure at which GaAs would survive. The minimisation indeed leaves no GaAs: in this model the crystal has become liquid gallium and vapour. Real gallium also evaporates, with a vapour pressure of roughly 10⁻⁷ Torr at 900 K, which is larger than p_min. A volume this large could hold about ten units of gallium vapour, so in reality the single unit of liquid would evaporate too.

2. Inside the window. Take 1 unit of gallium, 2 of arsenic and V/kT = 10 per Torr. If GaAs uses all the gallium, 1 unit of arsenic is left and forms 0.5 unit of dimers at 0.05 Torr. This lies between the edges. The minimum contains 1 unit of GaAs, with neither liquid gallium nor solid arsenic.

3. At the upper edge. Keep the same amounts but reduce V/kT to 0.01 per Torr. Putting all the excess arsenic into the gas would require 0.5/0.01 = 50 Torr, which exceeds p_sat. Arsenic therefore condenses until the pressure is 3 Torr. The gas then holds 0.03 unit of dimers, or 0.06 unit of atoms, and 0.94 unit remains as solid arsenic.

GaAs is still present in the third box. A vapour held above p_max does not destroy the crystal in this model; it deposits solid arsenic beside it. Below p_min the crystal itself decomposes, and it leaves liquid gallium behind if the evaporation of gallium can be neglected. At 900 K that neglect is not safe. A gallium vapour pressure near 10⁻⁷ Torr is slightly more than twice p_min, so with these numbers a one-to-one crystal in a closed box evaporates congruently, at about 5×10⁻⁸ Torr of As2, and leaves no liquid. Liquid gallium appears in such a box only when 2p_min exceeds the gallium vapour pressure, which a slightly smaller |g| or a larger p_sat would bring about. The two edges thus have different consequences.

**A point inside the window**

Consider an equilibrated As2 pressure of 10⁻⁵ Torr. Equation (3) gives

Δμ_As = (0.077556 eV/2) ln(10⁻⁵/3) = −0.489 eV.

Equation (1) then gives

Δμ_Ga = −0.700 + 0.489 = −0.211 eV.

Both are negative, so neither element condenses. The pressure is about 230 times p_min, yet the gallium chemical potential is only 0.21 eV below that of liquid gallium. The logarithm explains this: one decade of dimer pressure moves Δμ_As by (kT/2) ln 10 = 0.089 eV, and 7.84 such steps make up the full 0.70 eV.

**The case of As4**

For tetramers, equilibrium reads μ(As4) = 4μ_As. Repeating the steps that led to equation (3), with p₄ for the tetramer pressure, gives

Δμ_As = (kT/4) ln(p₄/p₄,sat).

The range of Δμ_As is still 0.7 eV because it belongs to the solids and the liquid, not to the vapour. The pressure ratio becomes

p₄,max/p₄,min = exp(−4g/kT) = (6.91×10⁷)² = 4.8×10¹⁵.

Your expression exp(−g/kT) would be correct for a vapour of single arsenic atoms.

In an equilibrated vapour both molecules are present. Equating their two expressions for Δμ_As gives

p₄/p₄,sat = (p₂/p_sat)²,

where p₂ is the dimer pressure. Take p₄,sat = 900 Torr, again a rough round value. The two pressures are equal when p₂ = p_sat²/p₄,sat = 9/900 = 0.01 Torr. Above this pressure tetramers dominate; below it dimers do.

This matters if a gauge reads total arsenic. At the upper edge the total is 903 Torr. At the lower edge it is practically the dimer pressure, 4.3×10⁻⁸ Torr, since the tetramers contribute only 1.9×10⁻¹³ Torr. The total therefore changes by a factor of 2.1×10¹⁰, about 300 times the dimer ratio. The factor in the exercise applies to dimers alone.

**How firmly the number is fixed**

The free energy stands in an exponent, so even a modest error in it changes the ratio strongly. An error δg multiplies the ratio by exp(−2δg/kT). For a magnitude of 0.05 eV, the factor is

exp(2 × 0.05/0.077556) = 3.63.

Thus g = −0.65 eV gives 1.9×10⁷, and g = −0.75 eV gives 2.5×10⁸. With g given to one decimal place, "near 7×10⁷" is the value for exactly −0.7 eV. It is not a two-digit prediction for real GaAs. A common table gives about −0.70 eV for the formation free energy at 298 K, from the solid elements. Tabulated formation enthalpies from −71 to −88 kJ/mol, carried to 900 K, give g between about −0.49 and −0.66 eV and ratios between about 3×10⁵ and 3×10⁷, so the real uncertainty in g is larger than 0.05 eV.

Now suppose that −0.7 eV had been an enthalpy h. The free energy would be

g = h − Ts,

where s is the formation entropy. For illustration take s = −3k. The sign is negative partly because forming the crystal removes a liquid (about −2.2k) and partly because GaAs has less entropy than the two solid elements (about −1.5k at 298 K). Then

g = −0.700 + 3 × 0.077556 = −0.467 eV,

and the ratio falls to 1.7×10⁵. It is smaller by e⁶, about 400. Tabulated entropies and heat capacities put s nearer −4.3k at 900 K, which would make this factor several thousand. Each unit k of negative formation entropy costs a factor e², so the distinction you asked about is essential.

Temperature also enters through the entropy. Insert g = h − Ts into the logarithm of equation (4):

ln(p_max/p_min) = −2h/kT + 2s/k.

If h and s are constant over a small interval, the derivative is

d ln(p_max/p_min)/dT = 2h/(kT²).

To keep the stated g = −0.7 eV at 900 K with s = −3k, the enthalpy must be h = g + Ts = −0.933 eV. The derivative is then −0.0267 per kelvin. The ratio is 9.1×10⁷ at 890 K and 5.3×10⁷ at 910 K. The window narrows on heating because h is negative. In the formal limit g → 0 the ratio tends to 1 and the window closes. For positive g, the conditions in (2) cannot both be met, and GaAs would not be stable against its condensed elements.

**Comparison with real growth**

A temperature of 900 K lies in the range used for GaAs epitaxy, and 10⁻⁵ Torr is a rough size for an arsenic beam pressure in molecular-beam epitaxy. The saturation pressures used here are rough. Newer thermochemical data give about 2 Torr for As2 over solid arsenic, but older tables give a value about a hundred times smaller. The absolute edges and the total-arsenic ratio shift with p_sat, and the dimer–tetramer crossover shifts with its square.

Real liquid gallium in contact with GaAs is not pure: it dissolves some arsenic. If its gallium activity is a, the gallium-rich edge lies at Δμ_Ga = kT ln a instead of zero. Equation (1) gives Δμ_As = g − kT ln a there, and equation (3) raises p_min by a factor 1/a². The ratio is therefore multiplied by a². Take one per cent of dissolved arsenic as a generous allowance at 900 K, and set the activity equal to the gallium fraction. Then a = 0.99 and the ratio is 6.8×10⁷, only two per cent below the ideal value.

Near the upper edge the vapour is dense enough to ask whether it is ideal. A rough virial coefficient of size 1000 cm³/mol at 903 Torr changes the logarithm of the ratio by about 0.016. The effect of this pressure on the free energy of solid arsenic, with a rough molar volume of 13 cm³/mol, changes it by about 4×10⁻⁴. Both are small beside the effect of a 0.05 eV error in g.

The larger departure in a growth chamber is that the vapour need not be in equilibrium with the surface. A beam pressure measures arriving molecules, not the equilibrium pressure p in equation (3). Growth also requires enough arsenic to be incorporated to bind the gallium that arrives. An arsenic pressure above p_min is therefore not by itself a guarantee against gallium droplets. The size of this effect depends on fluxes and surface reaction rates, which equation (4) does not contain. What equation (4) gives is the ratio between the highest and lowest equilibrium dimer pressures at which GaAs can exist without a condensed element beside it.

The numerical output below lists the main values used here.

Values computed for the example and the checks

```
Temperature: 900 K
Formation free energy g: -0.70 eV per formula unit
Thermal energy kT: 0.077556 eV
Exponent -2g/kT: 18.0515
As2 window ratio, formula: 6.9128e+07
As2 window ratio, box minimisation: 6.9128e+07
Same, box with p_sat = 0.3 Torr: 6.9128e+07
Window width in decades: 7.840
Upper edge, As2 over solid As (rough input): 3.0 Torr
Lower edge, As2 over GaAs + liquid Ga: 4.340e-08 Torr
Lower edge converted: 5.786e-06 Pa
Box below window: pressure 5.00e-09 Torr
Box below window: GaAs left of 1 unit 0.0000
Box inside window: pressure 5.000e-02 Torr
Box inside window: GaAs units 1.0000
Box inside window: free Ga atoms 0.0000
Box inside window: solid As atoms 0.0000
Box at upper edge: pressure 3.0000 Torr
Box at upper edge: solid As atoms 0.9400
Example As2 pressure: 1.0e-05 Torr
Delta mu_As at example pressure: -0.4891 eV
Delta mu_Ga at example pressure: -0.2109 eV
As4 over solid As (rough input): 900 Torr
As4 window ratio, formula: 4.779e+15
As4 window ratio, box minimisation: 4.779e+15
As4 pressure at lower edge: 1.88e-13 Torr
As2 and As4 pressures equal at: 0.010 Torr each
Total-arsenic pressure ratio of the edges: 2.08e+10
Factor in ratio for 0.05 eV error in g: 3.63
Rough formation entropy: -3 k
g if -0.7 eV were an enthalpy: -0.4673 eV
Ratio if -0.7 eV were an enthalpy: 1.71e+05
Enthalpy h belonging to the stated g: -0.9327 eV
d ln(ratio)/dT, formula: -0.02672 per K
d ln(ratio)/dT, from boxes: -0.02673 per K
Ratio at 890 K: 9.06e+07
Ratio at 910 K: 5.31e+07
Ga activity with dissolved As (rough): 0.99
Ratio with that Ga activity: 6.775e+07
Rough virial coefficient size: 1000 cm3/mol
Vapour non-ideality, size in ln(ratio): 0.0161
Rough volume of solid As: 13 cm3/mol
Compression of solid As, in ln(ratio): 4.2e-04
```
